\section{From $\tau_q$ to $f(\alpha)$: multifractal wave functions}

\textbf{Conventions.} A sample is a $d$-dimensional lattice with $L^d$ sites, with $L$ in units of the lattice constant and $L\gg 1$. A normalized eigenstate at the critical point has probability $p_i>0$ on site $i$, summed over spin, so $\sum_i p_i=1$. Angle brackets average over disorder, and $q\ge 0$ throughout. The moments and their exponents are
\begin{equation}
P_q=\sum_i p_i^{\,q},\qquad \langle P_q\rangle\sim L^{-\tau_q},\qquad \tau_q=d(q-1)+\Delta_q .
\label{eq:def}
\end{equation}
The symbol $\sim$ means equality of the leading power of $L$.

\subsection*{Problem 1: two values fixed in advance}
Find $\tau_0$ and $\tau_1$. Show that $\Delta_q$ vanishes for all $q$ if the state is spread evenly.

\textbf{Solution.} For $q=0$ each site contributes 1, so $P_0=L^d$. For $q=1$ normalization gives $P_1=1$. Hence
\begin{equation}
\tau_0=-d,\qquad \tau_1=0,\qquad \Delta_0=\Delta_1=0 .
\label{eq:ends}
\end{equation}
An even state has $p_i=L^{-d}$, so $P_q=L^d L^{-dq}=L^{-d(q-1)}$ and $\Delta_q=0$. A nonzero $\Delta_q$ therefore signals an uneven state.

\subsection*{Problem 2: the saddle point}
Label each site by the exponent $\alpha$ in $p_i=L^{-\alpha}$. Since $p_i\le 1$, $\alpha\ge 0$. Let the mean number of sites with exponent between $\alpha$ and $\alpha+d\alpha$ be
\begin{equation}
\sqrt{\ln L}\;c(\alpha)\,L^{f(\alpha)}\,d\alpha ,
\label{eq:count}
\end{equation}
where $c$ is positive, bounded and continuous, and $f$ is smooth with $f''<0$. Express $\tau_q$ through $f$.

\textbf{Solution.} Each site contributes $L^{-q\alpha}$ to $P_q$, so
\begin{equation}
\langle P_q\rangle=\sqrt{\ln L}\int d\alpha\; c(\alpha)\,e^{[f(\alpha)-q\alpha]\ln L} .
\label{eq:integral}
\end{equation}
Suppose the bracket has its maximum at an interior point $\alpha_q$. Setting its derivative to zero gives $f'(\alpha_q)=q$. Expanding to second order about $\alpha_q$ and doing the Gaussian integral gives, for $L\to\infty$,
\begin{equation}
\langle P_q\rangle\to c(\alpha_q)\sqrt{\frac{2\pi}{|f''(\alpha_q)|}}\;L^{f(\alpha_q)-q\alpha_q} .
\label{eq:laplace}
\end{equation}
The factor $\sqrt{\ln L}$ has cancelled against the width of the peak. Comparison with (\ref{eq:def}) yields
\begin{equation}
\tau_q=q\alpha_q-f(\alpha_q),\qquad f'(\alpha_q)=q .
\label{eq:legendre}
\end{equation}

\subsection*{Problem 3: inverting the relation}
Obtain $\alpha_q$ and $f$ from $\tau_q$. Then locate the points $q=0$ and $q=1$ on the curve $f(\alpha)$.

\textbf{Solution.} Differentiate (\ref{eq:legendre}) with respect to $q$:
\begin{equation}
\frac{d\tau_q}{dq}=\alpha_q+\left[q-f'(\alpha_q)\right]\frac{d\alpha_q}{dq}=\alpha_q .
\end{equation}
The bracket vanishes by the saddle condition. The inverse transform is thus
\begin{equation}
\alpha_q=\frac{d\tau_q}{dq},\qquad f(\alpha_q)=q\alpha_q-\tau_q .
\label{eq:inverse}
\end{equation}
Differentiating $f'(\alpha_q)=q$ once more gives $f''(\alpha_q)\,d^2\tau_q/dq^2=1$. So $\tau_q$ is concave, and $\alpha_q$ falls as $q$ grows.

Inserting (\ref{eq:ends}) into (\ref{eq:inverse}) gives
\begin{equation}
f(\alpha_0)=d,\quad f'(\alpha_0)=0;\qquad f(\alpha_1)=\alpha_1,\quad f'(\alpha_1)=1 .
\label{eq:points}
\end{equation}
The curve has its top, of height $d$, at $\alpha_0$, and it touches the line $f=\alpha$ at $\alpha_1$. A concave curve lies on or below its tangent, so $f(\alpha)\le\alpha$. At $\alpha_0$ this says $d\le\alpha_0$. At $\alpha_1$, the height of the top gives $\alpha_1=f(\alpha_1)\le d$.

\subsection*{Problem 4: typical and average moments}
Define the typical moment by $P_q^{\mathrm{typ}}=\exp\langle\ln P_q\rangle\sim L^{-\tau_q^{\mathrm{typ}}}$. Let $f$ cross zero at $\alpha_->0$, on the side $\alpha_-<\alpha_0$, and set $q_c=f'(\alpha_-)$. Assume that where $f>0$, the number of sites in a single sample also scales as $L^{f(\alpha)}$, except in a fraction of samples that vanishes as $L\to\infty$. Find $\tau_q^{\mathrm{typ}}$.

\textbf{Solution.} First, the exceptional samples drop out of the logarithm. The largest $p_i$ is at least $L^{-d}$ and no $p_i$ exceeds 1, so
\begin{equation}
-dq\ln L\le\ln P_q\le d\ln L .
\end{equation}
A vanishing fraction of samples thus changes $\langle\ln P_q\rangle$ by an amount that vanishes relative to $\ln L$.

Next, take any $\varepsilon>0$. The mean number of sites with $\alpha<\alpha_--\varepsilon$ falls as a negative power of $L$, because $f<0$ there. The probability that a sample contains at least one such site is no larger than this mean number (Markov's inequality), so a typical sample has none. Letting $\varepsilon\to 0$ restricts the maximum of $f(\alpha)-q\alpha$ to $\alpha\ge\alpha_-$.

If $q\le q_c$, then $\alpha_q\ge\alpha_-$ and the saddle point is allowed. If $q>q_c$, then $f'(\alpha)\le q_c<q$ throughout the allowed range, so $f(\alpha)-q\alpha$ is largest at the edge $\alpha_-$, where $f=0$. Therefore
\begin{equation}
\tau_q^{\mathrm{typ}}=
\left\{\begin{array}{ll}
\tau_q, & q\le q_c,\\
q\,\alpha_-, & q>q_c .
\end{array}\right.
\label{eq:typ}
\end{equation}
Value and slope match at $q_c$, since $\tau_{q_c}=q_c\alpha_-$ and $d\tau_q/dq=\alpha_-$ there. The average has no such edge. It includes the rare samples, so its saddle point moves on into the region $f<0$ as long as $\alpha_q>0$.

\subsection*{Problem 5: the two-dimensional symplectic transition}
Consider a model two-dimensional semiconductor channel with spin--orbit coupling and time-reversal symmetry, with one orbital and two spin states per site. Its disorder is tuned to the symplectic metal--insulator transition. Take an assumed $\alpha_0=2.17$ and an assumed parabolic form $\Delta_q=\gamma q(1-q)$. Find $f(\alpha)$ and $q_c$, and compare the two exponents at $q=5$.

\textbf{Solution.} Time reversal acts as $T\psi=i\sigma_y\psi^*$ and pairs each state with a partner of equal energy. On each site $\psi_i^\dagger\, i\sigma_y\,\psi_i^*=0$, because $i\sigma_y$ is antisymmetric. The partner also has the same $p_i$, so every normalized superposition of the pair has the same $p_i$, and $P_q$ is well defined.

With $\tau_q=d(q-1)+\gamma q(1-q)$, equation (\ref{eq:inverse}) gives
\begin{equation}
\alpha_q=d+\gamma-2\gamma q,\qquad f(\alpha_q)=d-\gamma q^2 .
\end{equation}
Setting $q=0$ fixes $\gamma=\alpha_0-d=0.17$ for $d=2$. Eliminating $q$ gives
\begin{equation}
f(\alpha)=d-\frac{(\alpha-\alpha_0)^2}{4(\alpha_0-d)} .
\label{eq:parabola}
\end{equation}
The zero of $f$ lies at
\begin{equation}
q_c=\sqrt{d/\gamma}=3.430,\qquad
\alpha_-=\left(\sqrt d-\sqrt\gamma\right)^2=1.004 .
\end{equation}
The average saddle point stays at $\alpha_q>0$ for $q<\alpha_0/(2\gamma)=6.38$, so $q=5$ lies between $q_c$ and this limit. The formulas give:

\begin{center}
\begin{tabular}{ccccc}
$q$ & $\alpha_q$ & $f(\alpha_q)$ & $\tau_q$ & $\tau_q^{\mathrm{typ}}$\\ \hline
0 & 2.170 & 2 & $-2$ & $-2$\\
1 & 1.830 & 1.830 & 0 & 0\\
2 & 1.490 & 1.320 & 1.660 & 1.660\\
$q_c$ & 1.004 & 0 & 3.443 & 3.443\\
5 & 0.470 & $-2.250$ & 4.600 & 5.019
\end{tabular}
\end{center}

The rows $q=0$ and $q=1$ reproduce (\ref{eq:points}). Beyond $q_c$ the typical exponent follows the straight line $q\alpha_-$, while the average follows the parabola. Their difference is
\begin{equation}
\tau_q^{\mathrm{typ}}-\tau_q=\left(\sqrt d-q\sqrt\gamma\right)^2=\gamma\,(q-q_c)^2 ,
\qquad q_c\le q<\frac{\alpha_0}{2\gamma} .
\end{equation}
At $q=5$ it equals 0.419. By the leading power laws, a tenfold larger $L$ raises the ratio $\langle P_5\rangle/P_5^{\mathrm{typ}}$ by a factor of 2.62. The factor $L^{f(\alpha_5)}$ in the mean number of sites that carry $\langle P_5\rangle$ meanwhile falls by a factor of 178. In this model, the average at $q=5$ is thus set by ever rarer samples, each with an exceptionally large $p_i$.